# Why a Factorised Thermal Conductivity Cannot Rectify Heat: a program that tests the result

```python
"""
Result under test: if the conductivity is k(r,T) = f(r) g(T), exchanging the two
contact temperatures reverses the steady heat current without changing its size.
In a bar of length L, J = integral(g dT) / (L * integral(dx/f));
in any shape, Q = S * integral(g dT).

Symbols: J heat flux (positive left to right), Q heat current per plate thickness,
f dimensionless position function, g temperature function in W/(m K),
S shape factor, x = position / bar length, eps = (|J+|-|J-|) / mean(|J+|,|J-|),
where + means left end hot and - means right end hot.
Also tested: what happens without factorisation and with contact resistances.
All parameters are round model values; SI units.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

LENGTH = 1e-3        # m
K0 = 100.0           # W/(m K)
T0 = 300.0           # K
T_HOT, T_COLD = 400.0, 200.0
R_CONTACT = 5e-6     # m^2 K/W
POINTS = np.linspace(0.0, 1.0, 5)


def f_bar(x):
    return 1.0 + 4.0 * x**2


def g_inverse(T):
    return K0 * T0 / T


def k_factorised(x, T):
    return f_bar(x) * g_inverse(T)


def k_graded(x, T):
    """Exponent of the temperature law varies along the bar: no factorisation."""
    return K0 * f_bar(x) * (T0 / T) ** (2.0 * x)


def solve_bar(k, t_left, t_right, r_left=0.0, r_right=0.0):
    """Shoot on Fourier's law in T itself; return flux and T at POINTS."""
    scale = K0 * (t_left - t_right) / LENGTH

    def profile(q):
        flux = q * scale
        sol = solve_ivp(lambda x, T: -flux * LENGTH / k(x, T), (0.0, 1.0),
                        [t_left - flux * r_left], method="DOP853",
                        t_eval=POINTS, rtol=1e-11, atol=1e-10)
        assert sol.success
        return sol.y[0]

    def mismatch(q):
        return profile(q)[-1] - q * scale * r_right - t_right

    q = brentq(mismatch, 0.0, 2.8, xtol=1e-12)
    return q * scale, profile(q)


def both_ways(k, hot, cold, r_left=0.0, r_right=0.0):
    forward = solve_bar(k, hot, cold, r_left, r_right)[0]
    reverse = solve_bar(k, cold, hot, r_left, r_right)[0]
    eps = 2 * (abs(forward) - abs(reverse)) / (abs(forward) + abs(reverse))
    return forward, reverse, eps


# ---- factorised bar: direct solution against the quadrature formula
int_f = quad(lambda x: 1 / f_bar(x), 0, 1)[0]
int_g = quad(g_inverse, T_COLD, T_HOT)[0]
j_formula = int_g / (LENGTH * int_f)
j_fwd, prof_fwd = solve_bar(k_factorised, T_HOT, T_COLD)
j_rev, prof_rev = solve_bar(k_factorised, T_COLD, T_HOT)
assert abs(j_fwd / j_formula - 1) < 1e-8
assert abs(j_rev / j_formula + 1) < 1e-8
# local product of the two temperatures for g proportional to 1/T
assert np.allclose(prof_fwd * prof_rev, T_HOT * T_COLD, rtol=1e-7)


# ---- second factorised pair, with a non-monotonic temperature function
def f_second(x):
    return np.exp(1.5 * x + 0.4 * np.sin(7 * x))


def g_second(T):
    return K0 * (1 + 0.5 * np.sin(T / 25.0))


def theta_second(T):
    return quad(g_second, T_COLD, T)[0]


second_formula = (theta_second(T_HOT)
                  / (LENGTH * quad(lambda x: 1 / f_second(x), 0, 1)[0]))
k_second = lambda x, T: f_second(x) * g_second(T)
s_fwd, s_prof_fwd = solve_bar(k_second, T_HOT, T_COLD)
s_rev, s_prof_rev = solve_bar(k_second, T_COLD, T_HOT)
assert abs(s_fwd / second_formula - 1) < 1e-7
assert abs(s_rev / second_formula + 1) < 1e-7
theta_sum = np.array([theta_second(a) + theta_second(b)
                      for a, b in zip(s_prof_fwd, s_prof_rev)])
assert np.allclose(theta_sum, theta_second(T_HOT), rtol=1e-6)

# ---- bar without factorisation: it rectifies, with a predicted leading term
gr_fwd, gr_rev, gr_eps = both_ways(k_graded, T_HOT, T_COLD)
assert abs(gr_eps) > 0.02


def resistance_fraction(x):
    return quad(lambda y: 1 / f_bar(y), 0, x)[0] / int_f


graded_slope = quad(lambda x: (-2 * x / T0) * (1 - 2 * resistance_fraction(x))
                    / (f_bar(x) * int_f), 0, 1)[0]      # eps per kelvin of bias
SMALL = 10.0
gr_small = both_ways(k_graded, T0 + SMALL / 2, T0 - SMALL / 2)[2]
assert abs(gr_small / (graded_slope * SMALL) - 1) < 5e-3

# ---- mirror-symmetric bar without factorisation: no rectification
k_mirror = lambda x, T: K0 * (T0 / T) ** (8 * x * (1 - x))
mirror_eps = both_ways(k_mirror, T_HOT, T_COLD)[2]
assert abs(mirror_eps) < 1e-8

# ---- factorised bar with constant contact resistances
co_fwd, co_rev, co_eps = both_ways(k_factorised, T_HOT, T_COLD, R_CONTACT)
r_bar = LENGTH * int_f / K0
fraction = R_CONTACT / (R_CONTACT + r_bar)
contact_slope = fraction * (1 - fraction) / T0
co_small = both_ways(k_factorised, T0 + SMALL / 2, T0 - SMALL / 2, R_CONTACT)[2]
assert abs(co_eps) > 0.02
assert abs(co_small / (contact_slope * SMALL) - 1) < 5e-3
equal_eps = both_ways(k_factorised, T_HOT, T_COLD, R_CONTACT, R_CONTACT)[2]
assert abs(equal_eps) < 1e-8

# ---- square plate: left contact on a quarter of one edge, right on a whole edge
N = 40
CELLS = N * N
LEFT, RIGHT = CELLS, CELLS + 1
cell = np.arange(CELLS).reshape(N, N)
centre = (np.arange(N) + 0.5) / N
inner = np.arange(1, N) / N
quarter = N // 4
gx, gy = np.meshgrid(inner, centre, indexing="ij")
hx, hy = np.meshgrid(centre, inner, indexing="ij")
node_a = np.concatenate([cell[:-1].ravel(), cell[:, :-1].ravel(),
                         np.full(quarter, LEFT), cell[-1]])
node_b = np.concatenate([cell[1:].ravel(), cell[:, 1:].ravel(),
                         cell[0, :quarter], np.full(N, RIGHT)])
face_x = np.concatenate([gx.ravel(), hx.ravel(), np.zeros(quarter), np.ones(N)])
face_y = np.concatenate([gy.ravel(), hy.ravel(), centre[:quarter], centre])
weight = np.concatenate([np.ones(2 * N * (N - 1)), np.full(quarter + N, 2.0)])


def plate_heat(k, t_left, t_right):
    """Finite volumes in T, iterated to self-consistency; heat leaving LEFT."""
    T = np.full(CELLS + 2, 0.5 * (t_left + t_right))
    T[LEFT], T[RIGHT] = t_left, t_right
    for _ in range(200):
        c = weight * k(face_x, face_y, 0.5 * (T[node_a] + T[node_b]))
        rows = np.concatenate([node_a, node_b, node_a, node_b])
        cols = np.concatenate([node_a, node_b, node_b, node_a])
        lap = coo_matrix((np.concatenate([c, c, -c, -c]), (rows, cols)),
                         shape=(CELLS + 2, CELLS + 2)).tocsr()
        new = spsolve(lap[:CELLS, :CELLS].tocsc(),
                      -(lap[:CELLS, CELLS:] @ T[CELLS:]))
        change = np.max(np.abs(new - T[:CELLS]))
        T[:CELLS] = new
        if change < 1e-9 * max(abs(t_left), abs(t_right)):
            break
    else:
        raise AssertionError("plate iteration did not converge")
    out = node_a == LEFT
    return np.sum(c[out] * (T[node_a[out]] - T[node_b[out]]))


f_plate = lambda x, y: 1 + 3 * x + 2 * y**2
k_plate = lambda x, y, T: f_plate(x, y) * g_inverse(T)
k_plate_graded = lambda x, y, T: K0 * f_plate(x, y) * (T0 / T) ** (2 * x)
shape_factor = plate_heat(lambda x, y, T: f_plate(x, y), 1.0, 0.0)
q_formula = shape_factor * int_g
q_fwd = plate_heat(k_plate, T_HOT, T_COLD)
q_rev = plate_heat(k_plate, T_COLD, T_HOT)
# tolerance: mid-face temperature in g leaves a second-order grid error;
# the grid error of S is common to both sides and not tested here: on this grid
# S and the plate currents are about 2 % low
assert abs(q_fwd / q_formula - 1) < 1e-3
assert abs(q_rev / q_formula + 1) < 1e-3
p_fwd = plate_heat(k_plate_graded, T_HOT, T_COLD)
p_rev = plate_heat(k_plate_graded, T_COLD, T_HOT)
plate_eps = 2 * (abs(p_fwd) - abs(p_rev)) / (abs(p_fwd) + abs(p_rev))
assert abs(plate_eps) > 0.02

# ---- numbers for the text
bias = T_HOT - T_COLD
print(f"bar length: {LENGTH*1e3:.1f} mm")
print(f"k0: {K0:.0f} W/(m K), T0: {T0:.0f} K")
print(f"contact temperatures: {T_HOT:.0f} K and {T_COLD:.0f} K")
print("FACTORISED BAR")
print(f"bar length times integral of dx/f: {LENGTH*int_f*1e3:.5f} mm")
print(f"integral of g dT: {int_g:.2f} W/m")
print(f"flux from formula: {j_formula:.6e} W/m^2")
print(f"flux, left hot, direct: {j_fwd:.6e} W/m^2")
print(f"flux, right hot, direct: {j_rev:.6e} W/m^2")
print(f"flux from formula: {j_formula*1e-4:.1f} W/cm^2")
for x, a, b in zip(POINTS, prof_fwd, prof_rev):
    print(f"x/L={x:.2f}: T left hot {a:.2f} K, right hot {b:.2f} K")
print(f"product of midpoint temperatures: {prof_fwd[2]*prof_rev[2]:.2f} K^2")
print("SECOND FACTORISED BAR (oscillating g)")
print(f"flux from formula: {second_formula:.6e} W/m^2")
print(f"flux, left hot: {s_fwd:.6e} W/m^2")
print(f"flux, right hot: {s_rev:.6e} W/m^2")
print("BAR WITH GRADED EXPONENT (not factorised)")
print(f"flux, left hot: {gr_fwd:.5e} W/m^2")
print(f"flux, right hot: {gr_rev:.5e} W/m^2")
print(f"eps at {bias:.0f} K bias: {100*gr_eps:.3f} %")
print(f"leading-order eps at {bias:.0f} K: {100*graded_slope*bias:.3f} %")
print(f"eps at {SMALL:.0f} K bias: {100*gr_small:.5f} %")
print(f"leading-order eps at {SMALL:.0f} K: {100*graded_slope*SMALL:.5f} %")
print(f"mirror-symmetric bar, |eps| below 1e-8: {abs(mirror_eps) < 1e-8}")
print("FACTORISED BAR WITH LEFT CONTACT RESISTANCE")
print(f"contact resistance: {R_CONTACT:.2e} m^2 K/W")
print(f"bar resistance at T0: {r_bar:.4e} m^2 K/W")
print(f"contact fraction r: {fraction:.5f}")
print(f"flux, left hot: {co_fwd:.5e} W/m^2")
print(f"flux, right hot: {co_rev:.5e} W/m^2")
print(f"eps at {bias:.0f} K bias: {100*co_eps:.3f} %")
print(f"leading-order eps at {bias:.0f} K: {100*contact_slope*bias:.3f} %")
print(f"eps at {SMALL:.0f} K bias: {100*co_small:.5f} %")
print(f"leading-order eps at {SMALL:.0f} K: {100*contact_slope*SMALL:.5f} %")
print(f"equal contacts, |eps| below 1e-8: {abs(equal_eps) < 1e-8}")
print("SQUARE PLATE, UNEQUAL CONTACTS")
print(f"grid: {N} x {N} cells")
print(f"shape factor S: {shape_factor:.5f} (dimensionless)")
print(f"Q from formula: {q_formula:.2f} W/m")
print(f"Q, left hot: {q_fwd:.2f} W/m")
print(f"Q, right hot: {q_rev:.2f} W/m")
print(f"graded exponent, Q left hot: {p_fwd:.2f} W/m")
print(f"graded exponent, Q right hot: {p_rev:.2f} W/m")
print(f"graded exponent, eps: {100*plate_eps:.3f} %")
print("OK")
```

It prints:

```
bar length: 1.0 mm
k0: 100 W/(m K), T0: 300 K
contact temperatures: 400 K and 200 K
FACTORISED BAR
bar length times integral of dx/f: 0.55357 mm
integral of g dT: 20794.42 W/m
flux from formula: 3.756391e+07 W/m^2
flux, left hot, direct: 3.756391e+07 W/m^2
flux, right hot, direct: -3.756391e+07 W/m^2
flux from formula: 3756.4 W/cm^2
x/L=0.00: T left hot 400.00 K, right hot 200.00 K
x/L=0.25: T left hot 299.22 K, right hot 267.36 K
x/L=0.50: T left hot 244.63 K, right hot 327.02 K
x/L=0.75: T left hot 216.19 K, right hot 370.04 K
x/L=1.00: T left hot 200.00 K, right hot 400.00 K
product of midpoint temperatures: 80000.00 K^2
SECOND FACTORISED BAR (oscillating g)
flux from formula: 4.258901e+07 W/m^2
flux, left hot: 4.258901e+07 W/m^2
flux, right hot: -4.258901e+07 W/m^2
BAR WITH GRADED EXPONENT (not factorised)
flux, left hot: 4.09521e+07 W/m^2
flux, right hot: -3.34106e+07 W/m^2
eps at 200 K bias: 20.283 %
leading-order eps at 200 K: 19.825 %
eps at 10 K bias: 0.99132 %
leading-order eps at 10 K: 0.99127 %
mirror-symmetric bar, |eps| below 1e-8: True
FACTORISED BAR WITH LEFT CONTACT RESISTANCE
contact resistance: 5.00e-06 m^2 K/W
bar resistance at T0: 5.5357e-06 m^2 K/W
contact fraction r: 0.47457
flux, left hot: 2.10326e+07 W/m^2
flux, right hot: -1.77045e+07 W/m^2
eps at 200 K bias: 17.183 %
leading-order eps at 200 K: 16.624 %
eps at 10 K bias: 0.83125 %
leading-order eps at 10 K: 0.83118 %
equal contacts, |eps| below 1e-8: True
SQUARE PLATE, UNEQUAL CONTACTS
grid: 40 x 40 cells
shape factor S: 1.17691 (dimensionless)
Q from formula: 24473.19 W/m
Q, left hot: 24470.14 W/m
Q, right hot: -24470.14 W/m
graded exponent, Q left hot: 25969.27 W/m
graded exponent, Q right hot: -21878.72 W/m
graded exponent, eps: 17.098 %
OK
```
